# Free-hole density in a doped disordered host: square root to complete ionization, part 1

(Sections cited here and not found follow in the second part.)

## First half: the form of the law and its derivation from the Fermi level

### What scaling fixes

An acceptor that takes an electron from its host creates two things: a negative ion and a hole. Let there be $N$ acceptors per unit volume and $p$ free holes per unit volume, in thermal equilibrium. Suppose that the holes are so dilute that they do not get in each other's way, and that the ions and holes do not interact. The statistical weight of a state with $n$ ion–hole pairs in a volume $V$ then contains one factor for each pair. Part of this factor is the number of places where the hole can be, which is proportional to $V$. We write the factor as $KV$, where $K$ is a density that contains the ionization energy, the temperature and the properties of the host.

If few acceptors are ionized, each new ion can be chosen from practically all $NV$ acceptors. This supplies another factor $NV$ for each pair. The weight of $n$ pairs therefore depends on $N$ and $K$ through the product $(NV)(KV)=NKV^2$ alone. In a large sample the density $p$ cannot depend on $V$, so it can depend only on $NK$. This product has the dimension of a density squared, and the one density that can be formed from it is its square root:

$$p=C\sqrt{KN},\qquad C\ \text{a pure number}.$$

This is the dopant-reserve regime: most acceptors are still neutral and form a reserve that could be ionized.

If the reserve is nearly used up, the number of acceptors left to choose from matters separately, and $N$ and $K$ no longer enter only as a product. Dimensions then allow

$$p=N\,F(N/K),$$

with a dimensionless function $F$. It must behave as $C\sqrt{K/N}$ for large $N/K$. Complete ionization means $F=1$. The argument leaves open the number $C$, the function $F$ and the value of $K$.

### The model and its conventions

The host is a molecular solid with $N_0$ sites per unit volume. Removing an electron from a neutral site costs an energy $-E$ relative to an electron at energy zero; $E$ is called the ionization level of the site. Disorder spreads the levels over a Gaussian of width $s$ centred at zero:

$$G(E)=\frac{1}{s\sqrt{2\pi}}\,e^{-E^2/2s^2}.$$

All energies are electron energies, so the sites that give up an electron most easily have high $E$. Each acceptor has a sharp level $D>0$, which is the energy of the electron it takes up. Moving an electron from a site at $E$ to an acceptor costs $D-E$.

The algebra uses atomic units, with temperature measured as an energy $t$, so that Boltzmann's constant is one. The formulas contain only ratios of energies and ratios of densities, so numbers can be inserted in eV and Å$^{-3}$ without conversion factors.

A neutral host site has a filled highest orbital and one spin state. Its cation has one unpaired electron and two spin states. A neutral acceptor molecule has one state and its anion two. A second hole on a site and a second electron on an acceptor are excluded.

Electrons in the empty host orbitals are neglected, there are no donors, and adding acceptors leaves $N_0$ and $G(E)$ unchanged. Coulomb attraction between a hole and an anion is left out, so every hole on the host counts as free.

### Occupations

Let $\mu$ be the Fermi level. In the grand canonical ensemble a state with energy $\varepsilon$ and $m$ electrons has the weight $\exp[-(\varepsilon-\mu m)/t]$. Turning a neutral site into a cation changes $\varepsilon$ by $-E$ and $m$ by $-1$. With its two spin states, the cation has the weight

$$x=2\,e^{(E-\mu)/t}$$

relative to the neutral site. The probability of finding a hole is

$$f(E)=\frac{x}{1+x}=\frac{1}{1+\tfrac12 e^{(\mu-E)/t}}.$$

For an acceptor, the extra electron changes $\varepsilon$ by $D$ and $m$ by $+1$. The anion has the relative weight $2e^{(\mu-D)/t}$, and the density of ionized acceptors is

$$N^-=\frac{N}{1+\tfrac12 e^{(D-\mu)/t}} .$$

The ratio of ionized to neutral acceptors is the relative weight itself:

$$\frac{N^-}{N-N^-}=2\,e^{(\mu-D)/t}. \tag{1}$$

### Dilute holes in a Gaussian of levels

The hole density is $p=N_0\int G(E)f(E)\,dE$. For $x\ge0$ we have $1-x\le 1/(1+x)\le1$, because $(1-x)(1+x)=1-x^2\le1$. Multiplication by $x$ gives

$$x-x^2\le f\le x .$$

The upper bound is the dilute, or Boltzmann, approximation. Its average needs the mean of $e^{E/t}$, found by completing the square:

$$-\frac{E^2}{2s^2}+\frac{E}{t}=-\frac{(E-s^2/t)^2}{2s^2}+\frac{s^2}{2t^2}.$$

The first term on the right is a shifted Gaussian exponent, which integrates to one with the prefactor of $G$. Hence $\langle e^{E/t}\rangle=e^{s^2/2t^2}$, and the dilute hole density is

$$p_{\rm d}=2N_0\,e^{s^2/2t^2-\mu/t}. \tag{2}$$

The shifted Gaussian is the energy distribution of the holes. Its centre is $s^2/t$: the holes sit in the upper tail of the levels.

The error follows from the lower bound. Replacing $t$ by $t/2$ in the average gives $\langle e^{2E/t}\rangle=e^{2s^2/t^2}$, so

$$N_0\langle x^2\rangle=4N_0e^{2s^2/t^2-2\mu/t}=\frac{p_{\rm d}^2}{N_0}\,e^{s^2/t^2}.$$

At a given Fermi level, therefore,

$$0\le\frac{p_{\rm d}-p}{p_{\rm d}}\le\frac{p_{\rm d}}{N_0}\,e^{s^2/t^2}. \tag{3}$$

The dilute form is safe when the right-hand side is small. A small fraction $p/N_0$ is not enough by itself, because the holes gather on the few tail sites.

### The mass-action law and its root

Now multiply (2) by (1). The factors $e^{-\mu/t}$ and $e^{\mu/t}$ cancel, and

$$\frac{pN^-}{N-N^-}=K,\qquad K=4N_0\,e^{-D/t+s^2/2t^2}. \tag{4}$$

One factor 2 comes from the spin of the cation and the other from the spin of the anion. Other degeneracies would change this 4 but not the form of the law; they can also shift the Fermi level. Disorder raises $K$, since it offers the holes favourable sites.

Without donors, neutrality requires $N^-=p$. Then

$$p^2=K(N-p)\quad\Longrightarrow\quad p^2+Kp-KN=0 .$$

The product of the two roots is $-KN<0$, so one root is positive:

$$p=\frac K2\left(\sqrt{1+\frac{4N}{K}}-1\right)=\frac{2N}{1+\sqrt{1+4N/K}} . \tag{5}$$

The second form follows on multiplying and dividing by $\sqrt{1+4N/K}+1$; the numerator becomes $(K/2)(4N/K)=2N$. It has the form $NF(N/K)$ required by scaling.

For $N\gg K$, take the large term out of the root:

$$\sqrt{1+\frac{4N}{K}}=2\sqrt{\frac NK}\sqrt{1+\frac{K}{4N}}
=2\sqrt{\frac NK}\left(1+\frac{K}{8N}+\dots\right).$$

Inserting this into the first form of (5) gives

$$p=\sqrt{KN}-\frac K2+\frac{K^{3/2}}{8\sqrt N}+\dots\qquad(N\gg K). \tag{6}$$

The constant left open by scaling is $C=1$. For $N\ll K$, use $\sqrt{1+y}=1+y/2-y^2/8+\dots$ with $y=4N/K$:

$$p=\frac K2\left(\frac{2N}{K}-\frac{2N^2}{K^2}+\dots\right)=N\left(1-\frac NK+\dots\right). \tag{7}$$

At fixed temperature, complete ionization is thus approached by lowering the acceptor density. Dilution favours the ionized state because the separated hole has more places to go for each ion it could return to. More acceptors give more holes, but a smaller fraction of them is ionized.

### Width of the crossover

Let $a=p/N$ be the ionized fraction. Substituting $p=aN$ in $p^2=K(N-p)$ and dividing by $KN$ gives

$$\frac NK=\frac{1-a}{a^2}. \tag{8}$$

Half ionization occurs at $N=2K$. The limiting laws $p=N$ and $p=\sqrt{KN}$ meet at $N=K$, where $a^2+a-1=0$ and $a=(\sqrt5-1)/2\approx0.618$. For $a=0.9$ the ratio is $0.1/0.81=0.1235$, and for $a=0.1$ it is $0.9/0.01=90$. Going from 90 % to 10 % ionization takes a factor $90/0.1235\approx729$ in acceptor density.

The local exponent follows by differentiating $p^2=K(N-p)$ at fixed $K$:

$$2p\,dp=K(dN-dp)\quad\Longrightarrow\quad\frac{dp}{dN}=\frac{K}{2p+K}.$$

With $K=p^2/(N-p)$, the denominator is $2p+K=p(2N-p)/(N-p)$. Hence

$$\frac{d\ln p}{d\ln N}=\frac Np\,\frac{p}{2N-p}=\frac{1}{2-a}. \tag{9}$$

It runs from 1 at complete ionization to $1/2$ deep in reserve. At half ionization it is $2/3$, so a measured exponent between the limits need not signal a new mechanism.

### A worked case

Take round model parameters: $N_0=10^{-3}$ Å$^{-3}$, $D=0.40$ eV, $s=0.05$ eV and $t=0.025$ eV. Then $D/t=16$ and $s^2/2t^2=2$, so

$$K=4\times10^{-3}\,e^{-14}\ \text{Å}^{-3}=3.33\times10^{-9}\ \text{Å}^{-3},$$

or $3.33\times10^{15}$ cm$^{-3}$. At $N=10^{-8}$ Å$^{-3}$, $4N/K=12.03$ and

$$p=\frac{2\times10^{-8}}{1+\sqrt{13.03}}\ \text{Å}^{-3}=4.34\times10^{-9}\ \text{Å}^{-3}.$$

About 43 % of the acceptors are ionized. At $N=10^{-5}$ Å$^{-3}$, (6) gives $1.824\times10^{-7}-0.017\times10^{-7}=1.807\times10^{-7}$ Å$^{-3}$. Solving neutrality with the full occupation $f$ gives $1.80\times10^{-7}$ Å$^{-3}$, or $1.80\times10^{17}$ cm$^{-3}$; the ionized fraction is 1.8 %. At $N=10^{-11}$ Å$^{-3}$ the neutral fraction is 0.30 %, as (7) predicts.

These numbers belong to the model without Coulomb binding, which is a severe omission in a molecular solid. With sites 10 Å apart and a relative permittivity of 3 to 4, a hole next to its anion is bound by 0.48 to 0.36 eV, comparable with $D$. Six such neighbours give a bound pair the weight $w\approx24\,e^{-(D-E_{\rm b})/t+s^2/2t^2}$ relative to a neutral acceptor, where $E_{\rm b}$ is the binding energy; this is about $4\times10^3$ or 36. Most acceptors would then be ionized but bound, $N-p$ would count bound pairs as well as neutral acceptors, and $K$ would be replaced by roughly $K/(1+w)$. The free-hole density at $N=10^{-5}$ Å$^{-3}$ would fall to about $3\times10^{-9}$ or $3\times10^{-8}$ Å$^{-3}$. In such a host $D$ must be read as an effective level and $p/N$ as the fraction of free holes, not of ionized acceptors.

### Fermi level and temperature

In reserve, set $p=\sqrt{KN}$ in (2) and solve for $\mu$:

$$\mu=\frac{s^2}{2t}+t\ln(2N_0)-\frac t2\ln(KN).$$

From (4), $\tfrac t2\ln(KN)=t\ln2+\tfrac t2\ln(N_0N)-\tfrac D2+\tfrac{s^2}{4t}$. Therefore

$$\mu=\frac D2+\frac{s^2}{4t}+\frac t2\ln\frac{N_0}{N}. \tag{10}$$

The Fermi level is not pinned halfway between the host centre and the acceptor level: it falls slowly as $N$ grows. For $N=10^{-5}$ Å$^{-3}$ the three terms are 0.200, 0.025 and 0.058 eV, in all 0.283 eV. This lies below $D$, as it must if most acceptors are neutral.

For the temperature dependence at fixed $N$, take the differential of $2\ln p=\ln K+\ln(N-p)$:

$$2\,d\ln p=d\ln K-\frac{a}{1-a}\,d\ln p
\quad\Longrightarrow\quad \frac{d\ln p}{d\ln K}=\frac{1-a}{2-a}. \tag{11}$$

From (4), $-d\ln K/d(1/t)=D-s^2/t$, and so

$$-\frac{d\ln p}{d(1/t)}=\frac{1-a}{2-a}\left(D-\frac{s^2}{t}\right). \tag{12}$$

The bracket is the mean cost of moving an electron to an acceptor from the tail sites where holes reside. Here it is $0.40-0.10=0.30$ eV. In reserve half of it appears, about 0.15 eV; near complete ionization the activation energy vanishes. While the dilute form holds, heating promotes ionization if $D>s^2/t$.

Equation (11) also shows how an error in (2) reaches the result. If $p=p_{\rm d}(1-\delta)$, then $K$ in (4) is replaced by $K(1-\delta)$. At $N=10^{-5}$ Å$^{-3}$, $\delta$ is 0.83 %, within the bound of 0.99 % from (3). The closed root should then be high by about half of that, and it is high by 0.41 %.

## Second half: derivation by counting pairs, and what each road assumes

### Symbols and results carried over

A host with $N_0$ sites per unit volume has Gaussian ionization levels $E$ of width $s$ centred at zero. It contains $N$ acceptors per unit volume with level $D$, and $t$ is the thermal energy. The free-hole density is $p$ and the ionized fraction is $a=p/N$. A host cation and an acceptor anion have two spin states each; the neutral species have one. The first half used a Fermi level $\mu$ and found, for dilute holes without donors,

$$\frac{p^2}{N-p}=K,\qquad K=4N_0e^{-D/t+s^2/2t^2}, \tag{13}$$

with $p\to\sqrt{KN}$ for $N\gg K$ and $p\to N$ for $N\ll K$. It also found $d\ln p/d\ln K=(1-a)/(2-a)$ at fixed $N$. The same law is now derived without a Fermi level.

### Weights of a closed sample

Take a sample of volume $V$ with $A=NV$ acceptors and $H=N_0V$ host sites, whose levels are $E_1,\dots,E_H$. No electron enters or leaves. If $n$ host sites carry holes, exactly $n$ acceptors carry the missing electrons, so neutrality holds in every configuration.

Measure energies from the state in which everything is neutral. A configuration with holes on a set of $n$ sites has the energy $\sum(D-E_i)$, summed over that set. The ionized acceptors can be chosen in $\binom An$ ways, and their spins give $2^n$. Summing over the hole positions and hole spins gives the total weight of $n$ pairs,

$$W_n=\binom An\,2^n e^{-nD/t}\,Q_n, \tag{14}$$

where $Q_n$ is the sum, over all sets of $n$ different sites, of the product of the site weights

$$x_i=2e^{E_i/t}.$$

These differ from the $x$ of the first half by the missing factor $e^{-\mu/t}$.

The Fermi-level derivation has given the mass-action law for dilute holes, with its square root in reserve and its crossover to complete ionization, and the weights for a second derivation by counting pairs have been set up. It remains to evaluate the host sum $Q_n$, recover the law from these weights, compare the assumptions of the two derivations, and examine where the law fails.

Numbers in the example were calculated in double precision.
